**Coupled-perturbed Hartree-Fock polarizability: helium and ethene**

The program evaluates α = 4 dᵀ(A+B)⁻¹d for closed-shell molecules, where d holds the occupied-virtual dipole matrix elements and A and B contain orbital-energy gaps and electron-repulsion integrals. For helium and for all three axes of ethene, it asserts agreement with energies and dipoles from self-consistent calculations in finite fields. For ethene it also asserts the first-order density response and the energy curvature under real and imaginary orbital rotations, which involve A+B and A−B respectively. For helium it asserts the reduction to the linearized one-orbital Hartree equation and the ordering of the partial polarizabilities. A separate variational calculation with explicit interelectronic distance supplies the exact non-relativistic reference, after its code has reproduced the known result for two non-interacting electrons. The output gives 1.322 bohr³ for Hartree-Fock helium and 1.383 bohr³ for the exact problem, a shortfall of 4.4 percent relative to the exact value. The ethene values belong to the small 6-31G basis and serve to test the equations.

## Program and output

```python
"""Static polarizability from coupled-perturbed Hartree-Fock (closed shell).

Result under test, in Hartree atomic units:
    alpha_xy = 4 d_x (A+B)^(-1) d_y
    A = (e_a - e_i) delta + 2(ia|jb) - (ij|ab),   B = 2(ia|jb) - (ib|ja)
i, j: occupied orbitals; a, b: virtual orbitals; e: orbital energies;
d: matrix elements <i|r|a>; (pq|rs): repulsion integrals, charge-cloud order.
Independent roads: self-consistent calculations in finite fields, curvature of
the determinant energy under orbital rotations, and, for the exact helium
value, a variational calculation with explicit interelectronic distance.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.linalg import expm
from pyscf import gto
from pyscf.scf import hf


def prepare(atoms, basis):
    """Integrals and a starting density for a closed-shell system."""
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    n = mol.nao_nr()
    eri = mol.intor("int2e").reshape(n, n, n, n)
    overlap = mol.intor("int1e_ovlp")
    s, vectors = np.linalg.eigh(overlap)
    mean_field = eri - 0.5 * eri.transpose(0, 3, 1, 2)
    return SimpleNamespace(
        n=n, nocc=mol.nelectron // 2, eri=eri, S=overlap,
        h=mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
        r=mol.intor("int1e_r"), X=vectors / np.sqrt(s),
        G=mean_field.reshape(n * n, n * n), enuc=mol.energy_nuc(),
        guess=np.array(hf.init_guess_by_minao(mol)))


def two_electron_field(system, density):
    return (system.G @ density.ravel()).reshape(system.n, system.n)


def determinant_energy(system, density, h):
    fock_half = h + 0.5 * two_electron_field(system, density)
    return np.trace(density @ fock_half).real + system.enuc


def solve_rhf(system, field=(0.0, 0.0, 0.0), guess=None):
    """Self-consistent field; the field adds +F.r for each electron."""
    h = system.h + np.einsum("x,xpq->pq", np.array(field), system.r)
    density = system.guess if guess is None else guess
    focks, errors = [], []
    converged = False
    for _ in range(150):
        fock = h + two_electron_field(system, density)
        fds = fock @ density @ system.S
        error = (system.X.T @ (fds - fds.T) @ system.X).ravel()
        converged = np.abs(error).max() < 1e-8
        if not converged:
            focks, errors = (focks + [fock])[-8:], (errors + [error])[-8:]
            if len(focks) > 1:
                steps = np.array([e - error for e in errors[:-1]]).T
                c = np.linalg.lstsq(steps, -error, rcond=None)[0]
                fock = fock + sum(ck * (fk - focks[-1])
                                  for ck, fk in zip(c, focks[:-1]))
        energies, y = np.linalg.eigh(system.X.T @ fock @ system.X)
        orbitals = system.X @ y
        if converged:
            break
        occupied = orbitals[:, :system.nocc]
        density = 2 * occupied @ occupied.T
    assert converged, "self-consistent field did not converge"
    return SimpleNamespace(E=determinant_energy(system, density, h),
                           D=density, C=orbitals, e=energies)


def response_matrices(system, state):
    """A, B and dipole vectors in the occupied-virtual space."""
    o, v = state.C[:, :system.nocc], state.C[:, system.nocc:]
    ovov = np.einsum("pqrs,pi,qa,rj,sb->iajb", system.eri, o, v, o, v,
                     optimize=True)
    oovv = np.einsum("pqrs,pi,qj,ra,sb->ijab", system.eri, o, o, v, v,
                     optimize=True)
    size = o.shape[1] * v.shape[1]
    gaps = (state.e[None, system.nocc:] - state.e[:system.nocc, None]).ravel()
    direct = ovov.reshape(size, size)
    attraction = oovv.transpose(0, 2, 1, 3).reshape(size, size)
    crossed = ovov.transpose(0, 3, 2, 1).reshape(size, size)
    dipole = np.einsum("pi,xpq,qa->xia", o, system.r, v,
                       optimize=True).reshape(3, size)
    return SimpleNamespace(A=np.diag(gaps) + 2 * direct - attraction,
                           B=2 * direct - crossed, d=dipole, gaps=gaps,
                           attraction=attraction, direct=direct)


def polarizability(matrix, dipole):
    return 4 * dipole @ np.linalg.solve(matrix, dipole.T)


def finite_field(system, state, axis, strength=0.003):
    """alpha from energies, alpha from dipoles, and dD/dF, extrapolated."""
    results = []
    for f in (strength, 2 * strength):
        vector = np.zeros(3)
        vector[axis] = f
        plus = solve_rhf(system, vector, state.D)
        minus = solve_rhf(system, -vector, state.D)
        from_energy = -(plus.E + minus.E - 2 * state.E) / f**2
        slope = (plus.D - minus.D) / (2 * f)
        results.append((from_energy, -np.sum(slope * system.r[axis]), slope))
    return [(4 * a - b) / 3 for a, b in zip(*results)]


def exact_two_electron(order, zeta, repulsion=1.0):
    """Energy and alpha for Z = 2 with functions of r1, r2 and r12.

    Basis: polynomials up to the given order times exp(-zeta(r1+r2)).
    Gauss-Laguerre quadrature in perimetric coordinates is exact for it.
    """
    x, w = np.polynomial.laguerre.laggauss(12)
    p, q, s = [g.ravel() for g in np.meshgrid(
        x / zeta, x / zeta, x / (2 * zeta), indexing="ij")]
    r1, r2, r12 = (q + s) / 2, (p + s) / 2, (p + q) / 2
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel() * r1 * r2 * r12
    cosine = (r1**2 + r2**2 - r12**2) / (2 * r1 * r2)
    sine = np.sqrt(np.maximum(0.0, 1 - cosine**2))
    zero = np.zeros_like(r1)
    v1 = np.stack([zero, zero, r1], axis=1)
    v2 = np.stack([r2 * sine, zero, r2 * cosine], axis=1)
    potential = -2 / r1 - 2 / r2 + repulsion / r12

    def scalar(a, b, c):
        f = r1**a * r2**b * r12**c
        pair = (c / r12**2)[:, None] * (v1 - v2)
        g1 = ((a / r1 - zeta) / r1)[:, None] * v1 + pair
        g2 = ((b / r2 - zeta) / r2)[:, None] * v2 - pair
        return f, np.stack([g1, g2], axis=1) * f[:, None, None]

    def hamiltonian(values, gradients):
        values = np.array(values)
        count = len(values)
        root = np.sqrt(weight)[None, :, None]
        weighted = values * root
        flat = weighted.reshape(count, -1)
        grad = (np.array(gradients).reshape(count, len(r1), -1)
                * root).reshape(count, -1)
        with_v = (weighted * potential[None, :, None]).reshape(count, -1)
        overlap = flat @ flat.T
        energy = 0.5 * grad @ grad.T + with_v @ flat.T
        scale = 1 / np.sqrt(np.diag(overlap))
        val, vec = np.linalg.eigh(overlap * np.outer(scale, scale))
        keep = val > 1e-12
        basis = scale[:, None] * vec[:, keep] / np.sqrt(val[keep])
        return basis.T @ energy @ basis, basis, values

    s_val, s_grad, p_val, p_grad = [], [], [], []
    identity = np.eye(3)
    for a in range(order + 1):
        for b in range(order + 1 - a):
            for c in range(order + 1 - a - b):
                f, g = scalar(a, b, c)
                f_swap, g_swap = scalar(b, a, c)
                if a >= b:
                    s_val.append((f + f_swap)[:, None])
                    s_grad.append(g + g_swap)
                p_val.append(v1 * f[:, None] + v2 * f_swap[:, None])
                both = np.stack([f, f_swap], axis=1)
                p_grad.append(g[..., None] * v1[:, None, None, :]
                              + g_swap[..., None] * v2[:, None, None, :]
                              + both[..., None, None] * identity)
    h_s, basis_s, values_s = hamiltonian(s_val, s_grad)
    h_p, basis_p, values_p = hamiltonian(p_val, p_grad)
    levels, coefficients = np.linalg.eigh(h_s)
    ground = (basis_s @ coefficients[:, 0]) @ values_s[:, :, 0]
    source = (v1 + v2) * (weight * ground)[:, None]
    b = basis_p.T @ np.einsum("inx,nx->i", values_p, source)
    shifted = h_p - levels[0] * np.eye(len(h_p))
    # Averaging over orientations leaves one third of the vector sum.
    return levels[0], 2 / 3 * b @ np.linalg.solve(shifted, b)


def helium_basis(ratio, n_s, n_p):
    shells = [[0, [0.08 * ratio**k, 1.0]] for k in range(n_s)]
    shells += [[1, [0.04 * ratio**k, 1.0]] for k in range(n_p)]
    return {"He": shells}


# ---------------- helium: coupled-perturbed Hartree-Fock ----------------
he_atom = [["He", (0.0, 0.0, 0.0)]]
coarse = prepare(he_atom, helium_basis(3.0, 10, 7))
coarse_state = solve_rhf(coarse)
coarse_m = response_matrices(coarse, coarse_state)
alpha_coarse = polarizability(coarse_m.A + coarse_m.B, coarse_m.d)[2, 2]

he = prepare(he_atom, helium_basis(2.2, 14, 9))
he_state = solve_rhf(he)
m = response_matrices(he, he_state)
he_hessian = m.A + m.B
he_tensor = polarizability(he_hessian, m.d)
alpha_hf = he_tensor[2, 2]
assert np.allclose(he_tensor, alpha_hf * np.eye(3), atol=1e-6)
he_lowest = np.linalg.eigvalsh(he_hessian)[0]
assert he_lowest > 0
he_ff_energy, he_ff_dipole, _ = finite_field(he, he_state, 2)
assert abs(he_ff_energy - alpha_hf) < 1e-4
assert abs(he_ff_dipole - alpha_hf) < 1e-4
assert abs(alpha_coarse - alpha_hf) < 5e-3
assert abs(alpha_hf - 1.322) < 1e-3

# One occupied orbital: compare with the linearized Hartree equation.
virtual = he_state.C[:, 1:]
hartree = he.h + 0.5 * np.einsum("pqrs,rs->pq", he.eri, he_state.D,
                                 optimize=True)
one_orbital = (virtual.T @ hartree @ virtual + 2 * m.direct
               - he_state.e[0] * np.eye(len(m.gaps)))
assert np.allclose(one_orbital, he_hessian, atol=1e-6)

# Effect of each coupling term on the response.
dz = m.d[2:3]
gap_matrix = np.diag(m.gaps)
alpha_uncoupled = polarizability(gap_matrix, dz)[0, 0]
alpha_attraction = polarizability(gap_matrix - m.attraction, dz)[0, 0]
alpha_a_only = polarizability(m.A, dz)[0, 0]
assert np.linalg.eigvalsh(gap_matrix - m.attraction)[0] > 0
assert np.linalg.eigvalsh(m.attraction)[0] > -1e-9
assert np.linalg.eigvalsh(m.direct)[0] > -1e-9
assert alpha_attraction > alpha_a_only > alpha_hf > alpha_uncoupled

# Estimate with a single response direction, parallel to the dipole vector.
d_squared = float(dz[0] @ dz[0])
direction = dz[0] / np.sqrt(d_squared)
mean_gap = direction @ gap_matrix @ direction
mean_attraction = direction @ m.attraction @ direction
mean_direct = direction @ m.direct @ direction
mean_total = mean_gap - mean_attraction + 3 * mean_direct
alpha_one = 4 * d_squared / mean_total
assert 0 < alpha_one < alpha_hf

# ---------------- exact non-relativistic helium -------------------------
free_energy, free_alpha = exact_two_electron(2, 2.0, repulsion=0.0)
assert abs(free_energy + 4.0) < 1e-8
assert abs(free_alpha - 2 * 4.5 / 2**4) < 1e-8
orders = (4, 5, 6)
exact = [exact_two_electron(order, 1.7) for order in orders]
exact_energy, alpha_exact = exact[-1]
assert exact[0][0] >= exact[1][0] - 1e-8 >= exact[2][0] - 2e-8
assert abs(exact[2][1] - exact[1][1]) < 1e-3
assert abs(alpha_exact - 1.383) < 1e-3
assert exact_energy < he_state.E

# ---------------- ethene: several occupied orbitals ---------------------
cc, ch, hcc = 2.52, 2.05, 121.5
angle = np.radians(180 - hcc)
ethene_atoms = []
for side in (1, -1):
    ethene_atoms.append(["C", (0.0, 0.0, side * cc / 2)])
    for wing in (1, -1):
        ethene_atoms.append(["H", (0.0, wing * ch * np.sin(angle),
                                   side * (cc / 2 + ch * np.cos(angle)))])
ethene = prepare(ethene_atoms, "6-31g")
e_state = solve_rhf(ethene)
em = response_matrices(ethene, e_state)
e_hessian = em.A + em.B
e_lowest = np.linalg.eigvalsh(e_hessian)[0]
assert e_lowest > 0
e_tensor = polarizability(e_hessian, em.d)
e_occ, e_vir = e_state.C[:, :ethene.nocc], e_state.C[:, ethene.nocc:]
e_finite, density_error = [], 0.0
for axis in range(3):
    by_energy, by_dipole, slope = finite_field(ethene, e_state, axis)
    u = -np.linalg.solve(e_hessian, em.d[axis]).reshape(ethene.nocc, -1)
    half = 2 * e_occ @ u @ e_vir.T
    density_error = max(density_error, np.abs(half + half.T - slope).max())
    assert abs(by_energy - e_tensor[axis, axis]) < 1e-3
    assert abs(by_dipole - e_tensor[axis, axis]) < 1e-3
    e_finite.append(by_dipole)
assert density_error < 1e-3

# Energy curvature for real and imaginary orbital rotations.
kappa = np.random.default_rng(7).normal(size=len(em.gaps))
kappa /= np.linalg.norm(kappa)
block = kappa.reshape(ethene.nocc, -1).T


def curvature(factor, step=3e-3):
    generator = np.zeros((ethene.n, ethene.n), dtype=complex)
    generator[ethene.nocc:, :ethene.nocc] = factor * block
    generator[:ethene.nocc, ethene.nocc:] = -np.conj(factor) * block.T
    energies = []
    for t in (-step, 0.0, step):
        rotated = (e_state.C @ expm(t * generator))[:, :ethene.nocc]
        density = 2 * rotated @ rotated.conj().T
        energies.append(determinant_energy(ethene, density, ethene.h))
    return (energies[0] - 2 * energies[1] + energies[2]) / step**2


real_curve, imaginary_curve = curvature(1.0), curvature(1.0j)
real_form = 4 * kappa @ e_hessian @ kappa
imaginary_form = 4 * kappa @ (em.A - em.B) @ kappa
assert abs(real_curve / real_form - 1) < 1e-4
assert abs(imaginary_curve / imaginary_form - 1) < 1e-4

# ---------------- printed numbers ---------------------------------------
angstrom3 = (constants.physical_constants["Bohr radius"][0] * 1e10)**3
print("HELIUM, Hartree-Fock; energies in hartree, alpha in bohr^3")
print("s exponents 0.08*2.2^k, k=0..13; p exponents 0.04*2.2^k, k=0..8")
print(f"number of basis functions: {he.n}")
print(f"RHF energy: {he_state.E:.5f} hartree")
print(f"occupied orbital energy: {he_state.e[0]:.5f} hartree")
print(f"lowest eigenvalue of A+B: {he_lowest:.4f} hartree")
print(f"one direction, |d|^2: {d_squared:.5f} bohr^2")
print(f"one direction, mean orbital gap: {mean_gap:.5f} hartree")
print(f"one direction, mean (11|ab): {mean_attraction:.5f} hartree")
print(f"one direction, mean (1a|1b): {mean_direct:.5f} hartree")
print(f"one direction, mean A+B: {mean_total:.5f} hartree")
print(f"one direction, alpha: {alpha_one:.4f} bohr^3")
print(f"alpha, orbital gaps only (uncoupled): {alpha_uncoupled:.4f} bohr^3")
print(f"alpha, gaps - (11|ab): {alpha_attraction:.4f} bohr^3")
print(f"alpha, A without B: {alpha_a_only:.4f} bohr^3")
print(f"alpha, full A+B: {alpha_hf:.4f} bohr^3")
print(f"alpha, finite-field energy: {he_ff_energy:.4f} bohr^3")
print(f"alpha, finite-field dipole: {he_ff_dipole:.4f} bohr^3")
print(f"alpha, A+B, coarser basis (ratio 3): {alpha_coarse:.4f} bohr^3")
print("EXACT NON-RELATIVISTIC HELIUM, fixed nucleus, exponent 1.7 / bohr")
print(f"test without repulsion: E = {free_energy:.6f} hartree")
print(f"test without repulsion: alpha = {free_alpha:.6f} bohr^3")
for order, (energy, alpha) in zip(orders, exact):
    print(f"order {order}: E = {energy:.6f} hartree, alpha = {alpha:.5f} bohr^3")
print(f"exact minus Hartree-Fock alpha: {alpha_exact - alpha_hf:.4f} bohr^3")
print(f"shortfall relative to exact: {100*(1-alpha_hf/alpha_exact):.2f} percent")
print(f"Hartree-Fock alpha: {alpha_hf * angstrom3:.4f} angstrom^3")
print(f"exact alpha: {alpha_exact * angstrom3:.4f} angstrom^3")
print("C2H4, RHF/6-31G, planar, rounded geometry (x normal, z along CC)")
print(f"CC {cc:.2f} bohr, CH {ch:.2f} bohr, angle HCC {hcc:.1f} degrees")
print(f"occupied orbitals {ethene.nocc}, size of A+B {len(em.gaps)}")
print(f"RHF energy: {e_state.E:.5f} hartree")
print(f"lowest eigenvalue of A+B: {e_lowest:.4f} hartree")
for axis, name in enumerate("xyz"):
    print(f"alpha_{name}{name}: A+B {e_tensor[axis, axis]:.4f}, "
          f"finite field {e_finite[axis]:.4f} bohr^3")
print(f"largest error of density response: {density_error:.1e} a.u.")
print(f"real rotation: curvature {real_curve:.4f}, "
      f"4k(A+B)k {real_form:.4f} hartree")
print(f"imaginary rotation: curvature {imaginary_curve:.4f}, "
      f"4k(A-B)k {imaginary_form:.4f} hartree")
print("finished without a failed check")
```

Output:

```
HELIUM, Hartree-Fock; energies in hartree, alpha in bohr^3
s exponents 0.08*2.2^k, k=0..13; p exponents 0.04*2.2^k, k=0..8
number of basis functions: 41
RHF energy: -2.86167 hartree
occupied orbital energy: -0.91795 hartree
lowest eigenvalue of A+B: 0.8047 hartree
one direction, |d|^2: 0.39495 bohr^2
one direction, mean orbital gap: 1.84080 hartree
one direction, mean (11|ab): 0.68411 hartree
one direction, mean (1a|1b): 0.10929 hartree
one direction, mean A+B: 1.48457 hartree
one direction, alpha: 1.0641 bohr^3
alpha, orbital gaps only (uncoupled): 0.9972 bohr^3
alpha, gaps - (11|ab): 1.5925 bohr^3
alpha, A without B: 1.3982 bohr^3
alpha, full A+B: 1.3222 bohr^3
alpha, finite-field energy: 1.3222 bohr^3
alpha, finite-field dipole: 1.3222 bohr^3
alpha, A+B, coarser basis (ratio 3): 1.3209 bohr^3
EXACT NON-RELATIVISTIC HELIUM, fixed nucleus, exponent 1.7 / bohr
test without repulsion: E = -4.000000 hartree
test without repulsion: alpha = 0.562500 bohr^3
order 4: E = -2.903688 hartree, alpha = 1.38380 bohr^3
order 5: E = -2.903712 hartree, alpha = 1.38319 bohr^3
order 6: E = -2.903719 hartree, alpha = 1.38322 bohr^3
exact minus Hartree-Fock alpha: 0.0610 bohr^3
shortfall relative to exact: 4.41 percent
Hartree-Fock alpha: 0.1959 angstrom^3
exact alpha: 0.2050 angstrom^3
C2H4, RHF/6-31G, planar, rounded geometry (x normal, z along CC)
CC 2.52 bohr, CH 2.05 bohr, angle HCC 121.5 degrees
occupied orbitals 8, size of A+B 144
RHF energy: -78.00391 hartree
lowest eigenvalue of A+B: 0.3261 hartree
alpha_xx: A+B 7.1946, finite field 7.1946 bohr^3
alpha_yy: A+B 19.7484, finite field 19.7484 bohr^3
alpha_zz: A+B 33.0519, finite field 33.0519 bohr^3
largest error of density response: 7.5e-06 a.u.
real rotation: curvature 15.9994, 4k(A+B)k 15.9994 hartree
imaginary rotation: curvature 15.7184, 4k(A-B)k 15.7184 hartree
finished without a failed check
```
